PEAK-TO-VALLEY RATIO FROM THE LORENTZIAN TAIL: MARGIN COMMENTS WITH PROBLEMS

The line under comment:

J_peak/J_valley = 2π EF / (Γt [EF/δ − ln(1 + EF/δ)]), for Γt ≪ δ and Γt ≪ EF.

Conventions. A double barrier encloses a well with one resonant level. E is the energy of motion along the current, measured from the emitter band edge. EF is the emitter Fermi energy from the same edge, and x is the energy of the level. In the valley x = −δ with δ > 0. All widths are full widths at half maximum. J is the magnitude of the current density and e > 0. The emitter is at zero temperature, and the collector Fermi level lies below the emitter band edge, so no electrons return. The couplings ΓL (emitter) and ΓR (collector) do not depend on energy or bias.


COMMENT 1. On "total width": what adds up, and what stands in front

Problem 1. The level couples to emitter and collector, and also to a fictitious probe with width Γφ that takes electrons in and returns them with the same energy and transverse momentum but random phase. Find the total transmission.

Solution. Constant couplings give the level the Green function G = 1/(E − x + iΓt/2), with

Γt = ΓL + ΓR + Γφ.

The Fisher-Lee relation gives the transmission between two different contacts i and j as Γi Γj |G|². Let the emitter states at E be full and the collector states empty. The probe carries no net current at any E, so its occupation f obeys

ΓL Γφ (1 − f) = ΓR Γφ f, hence f = ΓL/(ΓL + ΓR).

The collector receives electrons directly and through the probe:

T(E) = |G|² (ΓL ΓR + Γφ ΓR f) = A Γt / [(E − x)² + Γt²/4], with A = ΓL ΓR/(ΓL + ΓR).

The gap filled: Γφ enters Γt but not A. The area under T(E) is 2πA whatever Γφ is. Dephasing lowers the top of the resonance and raises its tail, which is the origin of the valley current below.


COMMENT 2. On "the transmission of one barrier": how it becomes a width

Problem 2. Two lossless barriers transmit with probabilities T1 and T2, both much less than 1. An electron in the well acquires the phase θ(E) per round trip. Express ΓL and ΓR through T1 and T2 for Γφ = 0.

Solution. Let R1 = 1 − T1 and R2 = 1 − T2. The amplitudes for 0, 1, 2, … round trips form a geometric series with ratio √(R1R2) exp(iθ). Its squared modulus gives

T = T1 T2 / [1 + R1R2 − 2√(R1R2) cos θ].

Resonance occurs at θ = 2πn. Close to it, θ − 2πn ≈ (E − x)/εa, where εa = ħ/τ and τ = ħ dθ/dE is the round-trip time. For small T1 and T2, 1 − √(R1R2) ≈ (T1 + T2)/2. Therefore

T ≈ T1 T2 / [(T1 + T2)²/4 + (E − x)²/εa²].

Multiplying numerator and denominator by εa² gives the form of Problem 1 with

ΓL = εa T1, ΓR = εa T2.

The gap filled: this expansion requires |E − x| ≪ εa. It fixes the widths, but it does not establish the Lorentzian at larger distances. There the tail rests on the premise of Problem 1, a single level with constant couplings.


COMMENT 3. On "roughness broadening": when it may be called Γφ

Problem 3. Roughness shifts the level from patch to patch. Each patch is wide enough to conserve transverse momentum and transmits coherently with width Γc = ΓL + ΓR. The levels are distributed as a normalised Lorentzian of full width Γφ around x. Average the transmission over the patches.

Solution. The coherent transmission is 2πA times a normalised Lorentzian of width Γc. Averaging convolves it with the distribution of levels. The Fourier transform of a centred normalised Lorentzian of width w is exp(−w|s|/2). The transforms multiply, so the widths add:

⟨T(E)⟩ = A (Γc + Γφ) / [(E − x)² + (Γc + Γφ)²/4].

This is the result of Problem 1 again. A static Lorentzian spread of levels and the dephasing probe therefore give the same area-averaged current.

The gap filled: the shape of the distribution matters. If the shifts η are confined to |η| ≪ δ, then in the valley (E + δ − η)² ≈ (E + δ)² for every patch. The tail then keeps the coherent strength A Γc instead of A Γt.


COMMENT 4. On "J": where the factor EF − E comes from

Problem 4. The transverse motion is parabolic with the same mass m in all layers. There are g equivalent valleys with a common band edge and a common level. Write J as a single integral.

Solution. At fixed E the occupied transverse states have ħ²k²/(2m) < EF − E. Per spin and valley their number per area is

∫ k dk/(2π) = m (EF − E)/(2πħ²), with k from 0 to √(2m(EF − E))/ħ.

Each transverse state is one channel and carries (e/h) T(E) dE. With two spins,

J = K ∫ T(E)(EF − E) dE, E from 0 to EF, K = g e m/(2π²ħ³).

Inserting T(E) gives J = K A F(x), where

F(x) = ∫ (EF − E) Γt / [(E − x)² + Γt²/4] dE, E from 0 to EF.

Writing EF − E = (EF − x) − (E − x) and integrating both parts,

F(x) = 2(EF − x)[arctan(2(EF − x)/Γt) + arctan(2x/Γt)] − (Γt/2) ln{[(EF − x)² + Γt²/4]/[x² + Γt²/4]}.

The gap filled: K and A are common to peak and valley. The mass, the number of valleys and the prefactor A cancel from the ratio, which is F at the peak divided by F(−δ).


COMMENT 5. On "J_peak": the level is not at the band edge

Problem 5. Find the maximum of F for Γt ≪ EF, with its first correction.

Solution. An upper bound comes first. The weight EF − E is at most EF and the full Lorentzian area is 2π, so F(x) < 2π EF.

Now put the level exactly at the edge, x = 0. Half of the Lorentzian lies below the band edge, where the emitter has no states, and F(0) → π EF. This is half the bound.

Next take Γt ≪ x ≪ EF. There arctan(2x/Γt) ≈ π/2 − Γt/(2x), and the leading terms are

F(x) ≈ 2π EF − 2πx − Γt EF/x.

The second term counts the transverse states lost as the level rises. The third is the part of the Lorentzian cut off by the band edge. Their sum is smallest at

x* = √(Γt EF/(2π)),

which gives

F_peak ≈ 2π EF [1 − √(2Γt/(π EF))].

The assumption is consistent: as Γt/EF → 0, x*/Γt grows without bound while x*/EF vanishes. For x of order Γt or of order EF, F stays below 2π EF by a finite fraction, so the maximum does lie in the intermediate region.

The gap filled: the peak factor 2π EF is a limit, approached from below as the square root of Γt/EF.


COMMENT 6. On "J_valley": where the logarithm comes from

Problem 6. Evaluate F(−δ) for Γt ≪ δ.

Solution. Every contributing energy is at least δ away from the level, so Γt²/4 drops out of the denominator:

F(−δ) ≈ Γt ∫ (EF − E)/(E + δ)² dE, E from 0 to EF.

Write EF − E = (EF + δ) − (E + δ). The first part integrates to (EF + δ)[1/δ − 1/(EF + δ)] = EF/δ. The second integrates to −ln(1 + EF/δ). Hence

F(−δ) ≈ Γt [EF/δ − ln(1 + EF/δ)].

The gap filled: for x < 0 the denominator (E + δ)² grows with δ at every E, so this current falls steadily and has no minimum. The "valley" is the current at a stated δ, and δ must be quoted with the ratio.


COMMENT 7. On the ratio, its limits and its saturation

Problem 7. Form the ratio. Find its limits in EF/δ and its dependence on T_b when both barriers have the same transmission T_b.

Solution. Dividing the leading result of Problem 5 by that of Problem 6,

J_peak/J_valley = 2π EF / (Γt [EF/δ − ln(1 + EF/δ)]).

For δ ≪ EF, still with Γt ≪ δ, the bracket tends to EF/δ and the ratio to 2πδ/Γt. The Fermi energy drops out.

For δ ≫ EF, the expansion u − ln(1 + u) ≈ u²/2 with u = EF/δ gives 4πδ²/(Γt EF).

With equal barriers, Problem 2 gives Γt = 2εa T_b + Γφ. At fixed EF, δ and εa there are two regimes:

(a) Γφ = 0: the ratio is proportional to 1/T_b.

(b) Γφ > 0 and T_b → 0: the ratio saturates at 2π EF/(Γφ [EF/δ − ln(1 + EF/δ)]).

Half the saturation value is reached at 2εa T_b = Γφ.

The gap filled: "1/T of one barrier" means that both barriers change together. If T1 alone is reduced, ΓR = εa T2 remains in Γt and limits the ratio even without Γφ. The peak current also behaves differently from the ratio. It contains A = εa T_b/2, so it keeps falling in proportion to T_b after the ratio has saturated.


COMMENT 8. On using the line: Si/SiGe with roughness

Problem 8. A model Si/SiGe double barrier for conduction electrons has a roughness broadening of 10 meV, taken as the Lorentzian Γφ of Problem 3. Assumed model parameters are EF = 80 meV, δ = 100 meV, εa = 30 meV and T_b = 0.005 for each barrier. Find the peak-to-valley ratio, test the narrow-level formula against the full integral, and decide whether thicker barriers help.

Solution.

Widths. Each barrier contributes εa T_b = 0.150 meV, so Γc = 0.300 meV and Γt = 10.3 meV. Roughness supplies most of the width. Since δ exceeds εa, the valley rests on the single-level premise named in Comment 2.

Narrow-level formula. The bracket is EF/δ − ln(1 + EF/δ) = 0.212, and the ratio becomes 230.

Full integral. Here Γt/EF = 0.129, so the correction of Problem 5 matters. The maximum of the closed form F(x) lies at x = 11.4 meV above the band edge. The estimate x* gives 11.5 meV. At the maximum, F_peak is 0.686 of 2π EF, against 0.714 from the square-root correction. The valley value F(−δ) is 0.998 of its narrow-level form. The ratio from the full integral is

J_peak/J_valley = 158.

This is the value for the model at the stated width. The narrow-level formula overestimates it by a factor of 1.45, and the error comes mainly from the peak.

Thicker barriers. The narrow-level formula shows the trend with T_b, at fixed EF, δ and εa:

T_b = 0.05: ratio 790 without roughness, 182 with roughness.
T_b = 0.005: ratio 7900 without roughness, 230 with roughness.
T_b = 0.0005: ratio 7.90 × 10⁴ without roughness, 236 with roughness.

The coherent ratio gains a factor of ten at each step. With roughness the ratio approaches 237. The last step raises it by a factor of 1.03, while the peak current in the same formula drops by a factor of ten. In this model, thicker barriers cost current and gain almost no ratio. A smaller Γφ raises the limit in inverse proportion.

Shape of the roughness. Replace the Lorentzian distribution of levels by a Gaussian of the same full width, 10 meV, and average the coherent F(x) over it at the same mean δ. The Lorentzian valley current is 34.1 times the Gaussian one, close to Γt/Γc = 34.3. The ratio of 158 therefore belongs to roughness with a Lorentzian tail. The full width alone does not determine the valley.